# The Global Scaling Correction and Its Size Inconsistency: a numerical check

```python
# Result under test: the global scaling correction (kappa/2) n (1-n), with
#   kappa = J - (4/9) Cx Int rho_s^(-2/3) f^2,
# shifts the HOMO by -kappa/2 and the LUMO by +kappa/2, but for M distant
# copies sharing one delocalized orbital kappa falls to kappa/M.
# f: frontier orbital density; n: its occupation; J: Coulomb self-repulsion
# Int Int f f'/|r-r'|; rho_s: density of the same spin;
# Cx: constant in the exchange energy -Cx Sum_s Int rho_s^(4/3).
# System: triplet O2, exchange-only local spin density, frozen nuclei.
import numpy as np
from scipy import constants
from scipy.linalg import eigh, block_diag
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
CX = 0.75 * (6 / np.pi) ** (1 / 3)
BOND = 1.21
SEPARATION = 200.0
BASIS = "aug-cc-pvdz"


def build_copies(copies, spin=0):
    """Parallel O2 molecules, all pairs at the same large distance."""
    places = [(0.0, 0.0), (SEPARATION, 0.0),
              (SEPARATION / 2, SEPARATION * np.sqrt(3) / 2)][:copies]
    half = BOND / BOHR / 2
    atoms = [["O", (x, y, z)] for x, y in places for z in (-half, half)]
    return gto.M(atom=atoms, unit="B", basis=BASIS, spin=spin, verbose=0)


def make_functional(molecule):
    ks = dft.UKS(molecule)
    ks.xc = "slater,"
    ks.grids.level = 3
    ks.grids.build()
    return ks


def energy_and_fock(ks, dm):
    veff = ks.get_veff(ks.mol, dm)
    hcore = ks.get_hcore()
    energy = np.einsum("ij,sji->", hcore, dm) + veff.ecoul + veff.exc
    return float(np.real(energy)) + ks.mol.energy_nuc(), hcore + np.asarray(veff)


mol = build_copies(1, spin=2)
functional = make_functional(mol)
overlap = mol.intor("int1e_ovlp")

# Sort basis functions by their parity under x -> -x and y -> -y.
probe = np.array([[0.3, 0.5, 0.7], [-0.3, 0.5, 0.7], [0.3, -0.5, 0.7]])
values = dft.numint.eval_ao(mol, probe)
parity_x = np.sign(values[0] * values[1]).astype(int)
parity_y = np.sign(values[0] * values[2]).astype(int)
blocks = {(a, b): np.where((parity_x == a) & (parity_y == b))[0]
          for a in (1, -1) for b in (1, -1)}
assert sum(len(v) for v in blocks.values()) == mol.nao


def diagonalize(fock, filling):
    dm = np.zeros_like(fock)
    levels, frontier = [], []
    for spin in (0, 1):
        for key, index in blocks.items():
            sub = np.ix_(index, index)
            e, c = eigh(fock[spin][sub], overlap[sub])
            occ = np.zeros(len(e))
            fill = filling[spin].get(key, [])
            occ[:len(fill)] = fill
            dm[spin][sub] = (c * occ) @ c.T
            levels += list(zip(e, occ))
            if key == (-1, 1):      # second level here is the pi* orbital
                vector = np.zeros(mol.nao)
                vector[index] = c[:, 1]
                frontier.append((e[1], vector))
    return dm, levels, frontier


def solve(homo_occ, lumo_occ, dm):
    """Self-consistent state with given pi*_x occupations of both spins."""
    filling = [{(1, 1): [1] * 5, (-1, 1): [1, homo_occ], (1, -1): [1, 1]},
               {(1, 1): [1] * 5, (-1, 1): [1, lumo_occ], (1, -1): [1]}]
    accelerator = lib.diis.DIIS()
    accelerator.space = 8
    for cycle in range(100):
        energy, fock = energy_and_fock(functional, dm)
        residual = np.array([f @ d @ overlap - overlap @ d @ f
                             for f, d in zip(fock, dm)])
        if cycle > 1 and abs(residual).max() < 2e-6:
            _, levels, frontier = diagonalize(fock, filling)
            return energy, dm, levels, frontier
        mixed = accelerator.update(fock.ravel(), residual.ravel())
        dm = diagonalize(np.asarray(mixed).reshape(fock.shape), filling)[0]
    raise RuntimeError("self-consistency not reached")


guess = np.asarray(functional.get_init_guess(mol, "minao"))
E_neutral, dm0, levels, frontier = solve(1.0, 0.0, guess)
(eps_homo, homo), (eps_lumo, lumo) = frontier
assert abs(max(e for e, o in levels if o > 0) - eps_homo) < 1e-4
assert abs(min(e for e, o in levels if o == 0) - eps_lumo) < 1e-4

E_hole = {1.0: E_neutral}
for n in (0.9, 2 / 3, 0.5, 0.0):
    E_hole[n], _, _, orbitals = solve(n, 0.0, dm0)
    if n == 0.9:
        eps_homo_09 = orbitals[0][0]
E_anion = solve(1.0, 1.0, dm0)[0]
eps_lumo_01 = solve(1.0, 0.1, dm0)[3][1][0]
ionization = E_hole[0.0] - E_neutral
affinity = E_neutral - E_anion


def curvature_parts(copies, orbital, spin_dm):
    """J, exchange curvature and Cx Int f^(4/3) for a shared orbital."""
    molecule = build_copies(copies)
    c = np.tile(orbital, copies) / np.sqrt(copies)
    pair = np.outer(c, c)
    coulomb = scf.RHF(molecule)
    coulomb.max_memory = 1          # integrals on the fly, with screening
    vj = coulomb.get_jk(molecule, pair, hermi=1, with_k=False)[0]
    grid = dft.gen_grid.Grids(molecule)
    grid.level = 3
    grid.build()
    ao = dft.numint.eval_ao(molecule, grid.coords)
    f = (ao @ c) ** 2
    rho = ((ao @ block_diag(*[spin_dm] * copies)) * ao).sum(axis=1)
    keep = rho > 1e-12
    w = grid.weights
    kernel = 4 / 9 * CX * np.sum(w[keep] * f[keep] ** 2 * rho[keep] ** (-2 / 3))
    return np.sum(vj * pair), kernel, CX * np.sum(w * f ** (4 / 3))


J_h, X_h, S_h = curvature_parts(1, homo, dm0[0])
J_l, X_l, S_l = curvature_parts(1, lumo, dm0[1])
kappa_h, kappa_l = J_h - X_h, J_l - X_l

# Frozen-orbital curvature and corrected slope from total energies.
step = 0.02
pair_h, pair_l = np.outer(homo, homo), np.outer(lumo, lumo)


def frozen(n_homo, n_lumo):
    dm = dm0.copy()
    dm[0] += (n_homo - 1) * pair_h
    dm[1] += n_lumo * pair_l
    return energy_and_fock(functional, dm)[0]


up, mid, down = [frozen(1 + s, 0) for s in (step, 0, -step)]
fd_h = (up - 2 * mid + down) / step ** 2
assert abs(fd_h - kappa_h) < 2e-4


def correction(n):
    return kappa_h / 2 * n * (1 - n)


slope = (up + correction(1 + step) - down - correction(1 - step)) / (2 * step)
assert abs(slope - (eps_homo - kappa_h / 2)) < 1e-4
up, mid, down = [frozen(1, 0.5 + s) for s in (step, 0, -step)]
fd_l = (up - 2 * mid + down) / step ** 2
J_half, X_half, _ = curvature_parts(1, lumo, dm0[1] + 0.5 * pair_l)
assert abs(fd_l - (J_half - X_half)) < 2e-4

# Level equals energy derivative; orbital relaxation lowers the curvature.
assert abs(E_neutral - E_hole[0.9] - 0.05 * (eps_homo + eps_homo_09)) < 1e-4
relaxed_h = (eps_homo - eps_homo_09) / 0.1
relaxed_l = (eps_lumo_01 - eps_lumo) / 0.1
assert 0 < relaxed_h < kappa_h and 0 < relaxed_l < kappa_l

# Lone orbital: midpoint deviation from the chord, energies taken directly.
def lone_energy(n):
    dm = np.array([n * pair_h, 0 * pair_h])
    veff = functional.get_veff(mol, dm)
    return float(np.real(veff.ecoul + veff.exc))


midpoint_factor = 4 * (1 - 2 ** (-1 / 3))
X_lone = midpoint_factor * S_h
kappa_lone = J_h - X_lone
lone_gap = lone_energy(1.0) / 2 - lone_energy(0.5)
assert abs(lone_gap - kappa_lone / 8) < 1e-4
# End slopes of n - n^(4/3), the exchange part of the deviation.
small = 1e-9
slope_empty = (small - small ** (4 / 3)) / small
slope_full = ((1 - 1e-6) - (1 - 1e-6) ** (4 / 3)) / 1e-6
assert abs(slope_empty - 1) < 2e-3 and abs(slope_full - 1 / 3) < 1e-5

# Distant copies sharing one delocalized orbital.
parts = {1: (J_h, X_h, S_h)}
for M in (2, 3):
    J_M, X_M, S_M = curvature_parts(M, homo, dm0[0])
    J_M -= (M - 1) / (M * SEPARATION)      # remove the finite-distance term
    parts[M] = (J_M, X_M, S_M)
    assert abs(J_M - J_h / M) < 1e-5
    assert abs(X_M - X_h / M) < 1e-4
    assert abs(S_M - S_h * M ** (-1 / 3)) < 2e-4

# One hole shared by two copies costs the same as two half holes.
pair_functional = make_functional(build_copies(2))
shared = np.tile(homo, 2) / np.sqrt(2)
dm_pair = np.array([block_diag(d, d) for d in dm0])
dm_pair[0] -= np.outer(shared, shared)
E_pair = energy_and_fock(pair_functional, dm_pair)[0] - 0.25 / SEPARATION
E_two_halves = 2 * frozen(0.5, 0)
assert abs(E_pair - E_two_halves) < 1e-4

removal = {M: M * (E_hole[n] - E_neutral)
           for M, n in ((1, 0.0), (2, 0.5), (3, 2 / 3))}
assert removal[1] > removal[2] > removal[3] > -eps_homo


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("O2 bond length", BOND, "angstrom", 2)
show("distance between copies", SEPARATION, "bohr", 0)
show("hartree in eV", EV, "eV", 4)
show("Cx (atomic units)", CX, "", 5)
show("HOMO level", eps_homo * EV)
show("LUMO level", eps_lumo * EV)
show("ionization energy I, energy difference", ionization * EV)
show("electron affinity A, energy difference", affinity * EV)
for name, J, X, k, fit in (("HOMO", J_h, X_h, kappa_h, relaxed_h),
                           ("LUMO", J_l, X_l, kappa_l, relaxed_l)):
    show(name + " Coulomb J", J * EV)
    show(name + " exchange curvature (subtracted)", X * EV)
    show(name + " kappa, frozen", k * EV)
    show(name + " kappa/2, frozen", k / 2 * EV)
    show(name + " curvature, relaxed", fit * EV)
show("HOMO frozen curvature by differences", fd_h * EV)
show("HOMO corrected, frozen kappa", (eps_homo - kappa_h / 2) * EV)
show("HOMO corrected, relaxed curvature", (eps_homo - relaxed_h / 2) * EV)
show("LUMO corrected, frozen kappa", (eps_lumo + kappa_l / 2) * EV)
show("LUMO corrected, relaxed curvature", (eps_lumo + relaxed_l / 2) * EV)
show("lone-orbital midpoint factor", midpoint_factor, "", 4)
show("half of that factor (end slope of parabola)", midpoint_factor / 2, "", 4)
show("HOMO Cx Int f^(4/3)", S_h * EV)
show("HOMO kappa, lone-orbital form", kappa_lone * EV)
show("M where lone-orbital kappa changes sign", (J_h / X_lone) ** 1.5, "", 2)
for M in (1, 2, 3):
    J_M, X_M, S_M = parts[M]
    k_M = J_M - X_M
    local = kappa_h * (M - 1) / (2 * M)
    local_relaxed = relaxed_h * (M - 1) / (2 * M)
    show(f"M={M} kappa_M", k_M * EV)
    show(f"M={M} lone-orbital kappa_M", (J_M - midpoint_factor * S_M) * EV)
    show(f"M={M} corrected HOMO, frozen", (eps_homo - k_M / 2) * EV)
    show(f"M={M} removal energy I_M", removal[M] * EV)
    if M > 1:
        show(f"M={M} I_M + fragment sum, frozen", (removal[M] + local) * EV)
        show(f"M={M} I_M + fragment sum, relaxed",
             (removal[M] + local_relaxed) * EV)
print("tests ok")
```

Output:

```
O2 bond length: 1.21 angstrom
distance between copies: 200 bohr
hartree in eV: 27.2114 eV
Cx (atomic units): 0.93053
HOMO level: -5.734 eV
LUMO level: -3.261 eV
ionization energy I, energy difference: 11.458 eV
electron affinity A, energy difference: -1.290 eV
HOMO Coulomb J: 16.583 eV
HOMO exchange curvature (subtracted): 1.557 eV
HOMO kappa, frozen: 15.027 eV
HOMO kappa/2, frozen: 7.513 eV
HOMO curvature, relaxed: 11.011 eV
LUMO Coulomb J: 15.775 eV
LUMO exchange curvature (subtracted): 1.969 eV
LUMO kappa, frozen: 13.807 eV
LUMO kappa/2, frozen: 6.903 eV
LUMO curvature, relaxed: 9.849 eV
HOMO frozen curvature by differences: 15.027 eV
HOMO corrected, frozen kappa: -13.247 eV
HOMO corrected, relaxed curvature: -11.240 eV
LUMO corrected, frozen kappa: 3.642 eV
LUMO corrected, relaxed curvature: 1.663 eV
lone-orbital midpoint factor: 0.8252
half of that factor (end slope of parabola): 0.4126
HOMO Cx Int f^(4/3): 8.960 eV
HOMO kappa, lone-orbital form: 9.189 eV
M where lone-orbital kappa changes sign: 3.36
M=1 kappa_M: 15.027 eV
M=1 lone-orbital kappa_M: 9.189 eV
M=1 corrected HOMO, frozen: -13.247 eV
M=1 removal energy I_M: 11.458 eV
M=2 kappa_M: 7.513 eV
M=2 lone-orbital kappa_M: 2.423 eV
M=2 corrected HOMO, frozen: -9.491 eV
M=2 removal energy I_M: 8.536 eV
M=2 I_M + fragment sum, frozen: 12.293 eV
M=2 I_M + fragment sum, relaxed: 11.289 eV
M=3 kappa_M: 5.009 eV
M=3 lone-orbital kappa_M: 0.401 eV
M=3 corrected HOMO, frozen: -8.238 eV
M=3 removal energy I_M: 7.587 eV
M=3 I_M + fragment sum, frozen: 12.596 eV
M=3 I_M + fragment sum, relaxed: 11.257 eV
tests ok
```
